# Oscillation window and relaxation period of the light-driven Oregonator

**Model.** In a model of a ruthenium-catalysed, light-sensitive oscillator, $x$, $y$ and $z$ are the scaled concentrations of bromous acid, bromide and oxidised catalyst. Light adds a bromide source $\phi\ge 0$. With scaled time $\tau$, a prime for $d/d\tau$, and positive parameters $f,q,\varepsilon$,

$$\varepsilon x' = x(1-x)-(fz+\phi)\,\frac{x-q}{x+q},\qquad z'=x-z .$$

**Conventions.** States have $q<x<1$ and $z>0$. The limit $\varepsilon\to0$ is taken first at fixed $q$, then $q\to0$ at fixed $f$ and fixed $p=\phi/q$. "Leading order" refers to $q\to0$. The symbol $\sigma=1+\sqrt2$ satisfies $\sigma^2=2\sigma+1$ and $1/\sigma=\sqrt2-1$.

**Result.** The knees of the $x$-nullcline lie at leading order at

$$x_L=\sigma q,\quad z_L=\frac{\sigma^2q-\phi}{f};\qquad x_R=\frac12,\quad z_R=\frac1{4f}.$$

Relaxation oscillation requires

$$\frac12<f<\sigma-\frac{p}{\sigma},$$

which becomes $\frac12<f<1+\sqrt2$ in the dark. The period is $\ln(1/q)+C(f,p)$ plus a term that vanishes with $q$; Problem 4 gives $C$. Just outside either edge the system is excitable.

## Problem 1. Where the bromide source enters

Before elimination, the first variable obeys $\varepsilon x'=qy-xy+x(1-x)$, and bromide obeys $\delta y'=-qy-xy+fz+\phi$. Derive the two-variable model for $\delta\to0$, and find which parts of its $x$-nullcline attract $x$ at fixed $z$.

**Solution.** *The source enters through $w=fz+\phi$. The nullcline is $w=G(x)$ with*

$$G(x)=\frac{x(1-x)(x+q)}{x-q},$$

*and it attracts where $G'<0$ and repels where $G'>0$.*

Proof. At fixed $x$ and $z$, bromide relaxes at the rate $(x+q)/\delta$, so $\delta\to0$ gives $y=w/(x+q)$. Insertion turns $qy-xy$ into $-w(x-q)/(x+q)$, which is the stated model.

Write its right-hand side as $F=h(x)\,[G(x)-w]$ with $h=(x-q)/(x+q)>0$. On the nullcline the bracket vanishes, so $\partial F/\partial x=hG'$. Its sign is that of $G'$.

## Problem 2. The knees

Find the extrema of $G$ on $q<x<1$ at leading order.

**Solution.** *$G$ has a minimum $\sigma^2q$ at $x_L=\sigma q$ and a maximum $\frac14$ at $x_R=\frac12$.*

Proof. Differentiation gives

$$G'(x)=-\frac{2x^3-(1+2q)x^2+2q(1-q)x+q^2}{(x-q)^2}.$$

For $x$ of order one, the cubic tends to $x^2(2x-1)$, with the nonzero root $\frac12$. There $G\to x(1-x)=\frac14$.

For $x=qu$ with $u$ of order one, division of the cubic by $q^2$ leaves $-u^2+2u+1=0$, so $u=1\pm\sqrt2$. The negative root lies outside the range. In this region

$$G\to q\,g(u),\qquad g(u)=\frac{u(u+1)}{u-1},\qquad g(\sigma)=\frac{\sigma(\sigma+1)}{\sigma-1}=\sigma^2 .$$

These are all three roots of the cubic. Hence $G$ falls on a left branch $q<x<x_L$, rises on a middle branch $x_L<x<x_R$, and falls on a right branch $x_R<x<1$. By Problem 1 the outer branches attract and the middle one repels. The knee values of $z$ follow from $z=(w-\phi)/f$, where $\phi=pq$ drops out of $z_R$ at leading order.

## Problem 3. The oscillation window

For which $f$ and $p$ does the motion circulate between the two outer branches?

**Solution.** *It circulates for $f>\frac12$ and $p<\sigma(\sigma-f)$. The second condition is a ceiling on the light-driven source,*

$$\phi<\phi_c=\sigma(\sigma-f)\,q .$$

Proof. A steady state has $z=x$ and is therefore a zero of $H(x)=G(x)-fx-\phi$. On the nullcline $z-x=H/f$, so $z$ falls where $H>0$ and rises where $H<0$.

On both outer branches $G'<0$, so $H$ decreases with $x$.

- **Left branch.** $H$ starts at $+\infty$ for $x\to q$. No steady state lies there if and only if $H(x_L)>0$, that is $\sigma^2-f\sigma-p>0$. Then $z$ falls along the whole branch down to the knee.
- **Right branch.** $H$ ends at $-f-\phi<0$ for $x=1$. No steady state lies there if and only if $H(x_R)<0$, that is $\frac14-\frac f2<0$ at leading order. Then $z$ rises along the whole branch up to the knee.

At the left knee $w=G(x_L)$, and $F>0$ from there up to the right branch, so $x$ jumps up. At the right knee $F<0$ down to the left branch, so $x$ jumps down. With both conditions the cycle closes. If one fails strictly, the motion on that branch ends at a steady state.

The cycle uses positive $z$, because $H(x_L)>0$ implies $z_L>x_L$.

## Problem 4. The period

Find the period up to terms that vanish with $q$.

**Solution.** *Inside the window*

$$T=\ln\frac1q+C(f,p),\qquad C=-\ln(4\sqrt2)+J(f,p)+T_R(f),$$

$$J=\int_1^{\sigma}\frac{p-1-(2-f)u}{D(u)}\,du,\qquad D(u)=(1-f)u^2+(1+f-p)u+p,$$

$$T_R=\frac{(2f-1)\ln\dfrac{2f}{2f-1}-\ln2}{f-1}.$$

*At $f=1$ the last expression takes its limit $2\ln2-1$.*

Proof. The jumps take no time for $\varepsilon\to0$, which leaves the two slow arcs.

**Right arc.** At leading order $fz=x(1-x)$, and $x$ runs from $1$ down to $\frac12$. With $d\tau=dz/(x-z)$,

$$T_R=\int_{1/2}^{1}\frac{2x-1}{x(x+f-1)}\,dx .$$

The denominator is positive for $f>\frac12$. The partial fractions

$$\frac{1}{f-1}\left[\frac{2f-1}{x+f-1}-\frac1x\right]$$

integrate to the stated result.

**Left arc.** Put $x=qu$. Since $G=q\,g(u)(1-qu)$, replacing the last factor by 1 alters the time by an amount that vanishes with $q$. Then $fz=q(g-p)$, and $d\tau=-dz/(z-x)$ gives

$$T_L=\int_{u_R}^{\sigma}\frac{-g'(u)}{g(u)-p-fu}\,du=\int_{u_R}^{\sigma}\frac{1+2u-u^2}{(u-1)D(u)}\,du .$$

Here $D=(u-1)(g-p-fu)$ is positive on $1<u\le\sigma$ by Problem 3, and $D(1)=2$. The arc starts at $w=\frac14$. Near $u=1$, $g\approx2/(u-1)$, so $u_R-1\approx8q$.

The integrand behaves as $1/(u-1)$ near $u=1$. Splitting this part off gives the logarithm

$$\ln\frac{\sqrt2}{8q}=\ln\frac1q-\ln(4\sqrt2).$$

In the remainder the numerator factorises,

$$1+2u-u^2-D(u)=(u-1)\,[\,p-1-(2-f)u\,],$$

so the factor $u-1$ cancels. The lower limit may then be set to 1, which leaves $J$.

## Problem 5. How light changes the period

Evaluate $J$ in the dark and at the edge $p=p_c=\sigma(\sigma-f)$, for $\frac12<f<\sigma$ and $f\neq1$. How does the period vary in between?

**Solution.** *The period increases with $\phi$, and it stays finite at the edge:*

$$J(f,0)=-\frac{\ln\sigma}{1+f}-\frac{1+2f-f^2}{f^2-1}\,\ln\frac{\sqrt2}{\sigma-f},\qquad J(f,p_c)=\frac{2-f}{f-1}\,\ln f .$$

Proof. In the second form of $T_L$ the numerator is positive for $1<u<\sigma$. There $\partial D/\partial p=1-u<0$, so the integrand grows with $p$. The split-off logarithm and $T_R$ do not contain $p$, so $J$ and $T$ grow.

**Dark.** For $p=0$, $D=u\,[1+f-(f-1)u]$, and the integrand of $J$ separates into

$$-\frac{1}{(1+f)u}-\frac{1+2f-f^2}{(1+f)\,[1+f-(f-1)u]} .$$

The second bracket equals $2$ at $u=1$ and $\sqrt2(\sigma-f)$ at $u=\sigma$. Integration gives $J(f,0)$.

**Edge.** For $p=p_c$, $\sigma$ is a root of $D$:

$$D=(\sigma-u)\,[(f-1)u+\sigma-f].$$

The numerator of $J$ becomes $(2-f)(\sigma-u)$, so $\sigma-u$ cancels. The remaining bracket grows or falls linearly from $\sqrt2$ at $u=1$ to $\sqrt2f$ at $u=\sigma$, which gives the logarithm of $f$. By monotone convergence this is also the limit of $J$ from inside the window.

## Problem 6. Excitability outside the window

Show that a finite kick of $x$ at fixed $z$ starts one large excursion just outside either edge, and find the threshold.

**Solution.** *Beyond the light edge ($f>\frac12$, $p>p_c$) the rest state is $x^*=qu^*$, where $u^*$ is the root of $D$ in $1<u<\sigma$. The kick must raise $x$ above*

$$x_{\rm th}=q\,\frac{u^*+1}{u^*-1}.$$

*Beyond the lower edge ($f<\frac12$, $p<p_c$) the rest state is $x^*=1-f$, and the kick must lower $x$ below $f$.*

Proof. By Problem 3 the rest state lies on an outer branch, where $G'<0$. The Jacobian there has trace $hG'/\varepsilon-1<0$ and determinant $h(f-G')/\varepsilon>0$, so the rest state is stable.

**Light edge.** At the rest value of $w$, both the left and the middle branch satisfy $u^2+(1-w/q)u+w/q=0$. The product of the roots is $w/q=g(u^*)$, so the middle root is $g(u^*)/u^*=(u^*+1)/(u^*-1)$. Above it $F>0$, and $x$ runs to the right branch. No steady state lies there, so $z$ climbs to the knee, $x$ drops to the left branch, and $z$ falls back to its rest value.

**Lower edge.** At leading order $x(1-x)=f(1-f)$ has the roots $1-f$ on the right branch and $f$ on the middle branch. Below the latter, $x$ drops to the left branch, which holds no steady state. The point travels down to the left knee, jumps up, and returns to rest.

In both cases the threshold merges with the rest state at the edge: for $u^*\to\sigma$, $(\sigma+1)/(\sigma-1)=\sigma$, and for $f\to\frac12$, $1-f\to f$.

## Problem 7. A ruthenium model oscillator under illumination

A model oscillator has the assumed parameters $f=$ 1.4 and $q=$ 2 × 10⁻⁴, and an assumed time unit of 20 s per unit of $\tau$. The source is $\phi=\kappa\Phi$, where $\Phi$ is the irradiance and $\kappa=$ 10⁻⁴ m²/W is assumed. Find the irradiance that stops the oscillation, the periods in the dark and at 2.5 W/m², and the response at 6 W/m².

**Solution.** *The model oscillates below 4.90 W/m². At 6 W/m² it is at rest and excitable.*

| Irradiance (W/m²) | $p=\phi/q$ | State | Period (s) |
|---|---|---|---|
| 0 | 0 | oscillating | 121 |
| 2.5 | 1.25 | oscillating | 130 |
| 4.90 | 2.45 | edge, limit from inside | 151 |
| 6 | 3.00 | excitable | none |

**Window.** The chosen $f$ lies between $\frac12$ and $\sigma=$ 2.414, so the dark model oscillates. Problem 3 gives $\phi_c=$ 4.90 × 10⁻⁴, and $\Phi_c=\phi_c/\kappa$ is the irradiance in the third row.

**Periods.** In scaled time, $\ln(1/q)=$ 8.52 and $T_R=$ 0.255. In the dark $J=$ −1.00, which gives $T=$ 6.04. At 2.5 W/m² the integral is $J=$ −0.563, and at the edge it is $J=$ 0.505. Multiplication of each $T$ by the time unit fills the last column. Light therefore lengthens the period by a factor of up to 1.25 before the oscillation stops.

**Excitable state.** At 6 W/m² the equation $D(u)=0$ has the positive root

$$u^*=\frac{1+f-p+\sqrt{(1+f-p)^2+4(f-1)p}}{2(f-1)},$$

with the value 2.09. The rest state is $x^*=$ 4.18 × 10⁻⁴, and the threshold is $x_{\rm th}=$ 5.67 × 10⁻⁴. A sudden rise of bromous acid by more than a factor of 1.36 at fixed $z$ starts one excursion, after which the model returns to rest.